# Does higher humidity strengthen capillary adhesion of a smooth sphere?: a numerical check

```python
# Result under test: a small equilibrium meniscus between a smooth sphere
# (radius R) and a plane in contact pulls with
#     F = 4 pi R gamma c [1 - k sqrt(rK/R) + ...],
# whose leading term does not contain the Kelvin radius rK.
# gamma: surface tension; c: mean cosine of the two contact angles;
# gamma/rK: suction in the liquid; D: gap between the solids;
# k: coefficient of the first curvature correction.
# The meniscus solver uses units gamma = 1 and rK = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

pi = np.pi


def meniscus(R, D, t1, t2):
    """Solve Young-Laplace; return force, plane radius, sphere radius,
    grand potential and contact-line part of the force."""
    c = (np.cos(t1) + np.cos(t2)) / 2
    alpha_plane = -(pi / 2 - t1)

    def slope(alpha, y):
        x = y[0]
        rho = 1 / (1 + np.cos(alpha) / x)
        dz = rho * np.cos(alpha)
        return [rho * np.sin(alpha), dz, 2 * pi * x * rho, pi * x * x * dz]

    def integrate(beta):
        start = [R * np.sin(beta), D + 2 * R * np.sin(beta / 2)**2, 0, 0]
        sol = solve_ivp(slope, (pi / 2 - t2 - beta, alpha_plane), start,
                        method="DOP853", rtol=1e-11, atol=1e-11)
        assert sol.success
        return sol.y[:, -1]

    guess = np.sqrt(2 * (2 * c - D) / R)
    beta = brentq(lambda b: integrate(b)[1], 0.3 * guess, 1.5 * guess,
                  xtol=1e-15, rtol=1e-13)
    x1, _, area, volume = integrate(beta)
    cap = 2 * R * np.sin(beta / 2)**2
    liquid = -volume - pi * cap**2 * (3 * R - cap) / 3
    omega = (-area - np.cos(t1) * pi * x1**2
             - np.cos(t2) * 2 * pi * R * cap + liquid)
    line = 2 * pi * x1 * np.sin(t1)
    return pi * x1**2 + line, x1, R * np.sin(beta), omega, line


def correction(t1, t2):
    c = (np.cos(t1) + np.cos(t2)) / 2
    integral = (pi - t1 - t2 + np.sin(t1) * np.cos(t1)
                + np.sin(t2) * np.cos(t2)) / 2
    return integral / (4 * c**1.5)


# Force balance against the numerical derivative of the grand potential
t1, t2 = np.radians([20, 60])
step = 0.01
derivative = (meniscus(200, 0.3 + step, t1, t2)[3]
              - meniscus(200, 0.3 - step, t1, t2)[3]) / (2 * step)
direct = meniscus(200, 0.3, t1, t2)[0]
assert abs(derivative / direct - 1) < 1e-4
print(f"Energy derivative / direct force = {derivative/direct:.6f}")

# Leading force, wetted area and first correction for a very large sphere
print("Angles (deg) | k from Young-Laplace | k formula")
for degrees in [(0, 0), (40, 40), (20, 60)]:
    t1, t2 = np.radians(degrees)
    c = (np.cos(t1) + np.cos(t2)) / 2
    R = 1e6
    force, _, a, _, _ = meniscus(R, 0, t1, t2)
    ratio = force / (4 * pi * R * c)
    k_numeric = (1 - ratio) * np.sqrt(R)
    k = correction(t1, t2)
    assert abs(ratio - 1) < 2e-3
    assert abs(a**2 / (4 * R * c) - 1) < 0.01
    assert abs(k_numeric - k) < 0.01
    print(f"{degrees[0]:3d},{degrees[1]:3d} | {k_numeric:.4f} | {k:.4f}")

# Linear fall of the force with gap, and work from the grand potential
theta = np.radians(40)
c = np.cos(theta)
for fraction in (0.25, 0.5, 0.75):
    f = meniscus(1e6, fraction * 2 * c, theta, theta)[0]
    assert abs(f / (4 * pi * 1e6 * c) - (1 - fraction)) < 0.005
work_part = (meniscus(1e6, 0.9 * 2 * c, theta, theta)[3]
             - meniscus(1e6, 0, theta, theta)[3])
work_ratio = work_part / (4 * pi * 1e6 * c**2)
# The linear law leaves a fraction (1-0.9)^2 of the work undone.
assert abs(work_ratio - (1 - 0.1**2)) < 0.005
print(f"Work done by 90 % of range / full W = {work_ratio:.4f}")

# Example: rough typical inputs for silica, water and room air
R = 500e-9
gamma = 0.072
Vm = 18.0e-6
T = 298.0
D0 = 0.5e-9
young, poisson = 70e9, 0.17
hamaker, contact_gap = 0.6e-20, 0.2e-9
density = 2200.0
p_sat = 3200.0
RT = const.R * T
F0 = 4 * pi * R * gamma * c
k = correction(theta, theta)
print(f"R = {R*1e9:.0f} nm, gamma = {gamma*1e3:.0f} mN/m")
print(f"Vm = {Vm*1e6:.1f} cm3/mol, T = {T:.0f} K")
print(f"Contact angles = {np.degrees(theta):.0f} deg, c = {c:.4f}")
print(f"gamma Vm/(Rg T) = {gamma*Vm/RT*1e9:.4f} nm")
print(f"Leading force 4 pi R gamma c = {F0*1e9:.1f} nN")
print(f"Standoff for roughness column = {D0*1e9:.1f} nm")


def kelvin_radius(H):
    return gamma * Vm / (RT * np.log(1 / H))


def kelvin_from_potential(H):
    vapour = quad(lambda p: RT / p, p_sat, H * p_sat)[0]
    return brentq(lambda r: Vm * (H * p_sat - gamma / r - p_sat) - vapour,
                  1e-11, 1e-6, xtol=1e-18)


def elastic_factor(rK):
    """Pull-off force / rigid value for a constant suction of finite range
    (Maugis-Dugdale model)."""
    w = 2 * gamma * c
    modulus = young / (2 * (1 - poisson**2))
    K = 4 * modulus / 3
    lam = 2 * (gamma / rK) * (R / (pi * w * K**2))**(1 / 3)
    return maugis(lam) / 2


def maugis(lam):
    m = 1 + np.logspace(-5, 5, 40001)
    root, angle = np.sqrt(m * m - 1), np.arccos(1 / m)
    p = lam / 2 * (root + (m * m - 2) * angle)
    q = 4 * lam**2 / 3 * (root * angle - m + 1)
    A = 2 / (q + np.sqrt(q * q + 4 * p))
    return -np.min(A**3 - lam * A**2 * (root + m * m * angle))


assert abs(maugis(0.001) - 2) < 0.02      # stiff limit
assert abs(maugis(20.0) - 1.5) < 0.02     # soft limit

humidities = [0.50, 0.70, 0.90, 0.99]
rows = []
for H in humidities:
    rK = kelvin_radius(H)
    assert abs(kelvin_from_potential(H) / rK - 1) < 1e-3
    scale = gamma * rK
    f, x1, _, _, line = meniscus(R / rK, 0, theta, theta)
    f_gap = meniscus(R / rK, D0 / rK, theta, theta)[0]
    rows.append(dict(H=H, rK=rK, a=x1 * rK, F=f * scale,
                     line=line * scale, gap=f_gap * scale,
                     first=F0 * (1 - k * np.sqrt(rK / R)),
                     gap_law=F0 * (1 - D0 / (2 * c * rK)),
                     W=F0 * c * rK, elastic=elastic_factor(rK)))

print("H % | rK nm | suction MPa | edge height 2c rK nm")
for r in rows:
    print(f"{100*r['H']:.0f} | {r['rK']*1e9:.3f} | "
          f"{gamma/r['rK']/1e6:.2f} | {2*c*r['rK']*1e9:.2f}")
print("H % | wet radius nm | wet area nm2 (on plane, numerical)")
for r in rows:
    print(f"{100*r['H']:.0f} | {r['a']*1e9:.1f} | {pi*r['a']**2*1e18:.0f}")
print("H % | suction part nN | line part nN | total F nN")
for r in rows:
    print(f"{100*r['H']:.0f} | {(r['F']-r['line'])*1e9:.1f} | "
          f"{r['line']*1e9:.1f} | {r['F']*1e9:.1f}")
print("H % | F with first correction nN | leading-order work W aJ")
for r in rows:
    print(f"{100*r['H']:.0f} | {r['first']*1e9:.1f} | {r['W']*1e18:.0f}")
print("H % | F with standoff nN: numerical | linear law")
for r in rows:
    print(f"{100*r['H']:.0f} | {r['gap']*1e9:.1f} | "
          f"{r['gap_law']*1e9:.1f}")

for r in rows[:3]:
    assert abs(r['F'] - r['first']) / F0 < 0.02
    assert abs(r['gap'] - r['gap_law']) / F0 < 0.08
for low, high in zip(rows[:2], rows[1:3]):
    assert high['F'] < low['F']            # touching: slight fall
    assert high['gap'] > low['gap']        # standoff: rise
change = rows[2]['F'] / rows[0]['F'] - 1
area_growth = (rows[2]['a'] / rows[0]['a'])**2
assert abs(change) < 0.06 and area_growth > 5
print(f"50 to 90 %: area x {area_growth:.2f}, force {100*change:+.1f} %")

# Sizes of effects left out of the rigid, smooth, fixed-angle model
print("H % | elastic pull-off / rigid pull-off")
for r in rows:
    print(f"{100*r['H']:.0f} | {r['elastic']:.3f}")
vdw = hamaker * R / (6 * contact_gap**2)
weight = 4 / 3 * pi * R**3 * density * const.g
molecule = (Vm / const.N_A)**(1 / 3)
monolayer = 1 / (const.N_A * molecule**2)
energy_drop = monolayer * RT * np.log(0.90 / 0.50)
print(f"Van der Waals force through water = {vdw*1e9:.1f} nN")
print(f"Particle weight = {weight*1e9:.1e} nN")
print(f"Size of a water molecule = {molecule*1e9:.2f} nm")
print("Solid-vapour energy drop, 50 to 90 %, if one monolayer")
print(f"  is adsorbed throughout = {energy_drop*1e3:.1f} mN/m")
print(f"  force drop: {100*energy_drop/(gamma*c):.0f} % (full layer), "
      f"{10*energy_drop/(gamma*c):.1f} % (0.1 layer)")
print("OK")
```

Output:

```
Energy derivative / direct force = 0.999999
Angles (deg) | k from Young-Laplace | k formula
  0,  0 | 0.3928 | 0.3927
 40, 40 | 0.5089 | 0.5090
 20, 60 | 0.5114 | 0.5116
Work done by 90 % of range / full W = 0.9886
R = 500 nm, gamma = 72 mN/m
Vm = 18.0 cm3/mol, T = 298 K
Contact angles = 40 deg, c = 0.7660
gamma Vm/(Rg T) = 0.5231 nm
Leading force 4 pi R gamma c = 346.6 nN
Standoff for roughness column = 0.5 nm
H % | rK nm | suction MPa | edge height 2c rK nm
50 | 0.755 | 95.41 | 1.16
70 | 1.466 | 49.10 | 2.25
90 | 4.965 | 14.50 | 7.61
99 | 52.044 | 1.38 | 79.74
H % | wet radius nm | wet area nm2 (on plane, numerical)
50 | 33.2 | 3460
70 | 45.8 | 6596
90 | 81.9 | 21081
99 | 230.1 | 166384
H % | suction part nN | line part nN | total F nN
50 | 330.1 | 9.7 | 339.8
70 | 323.8 | 13.3 | 337.2
90 | 305.7 | 23.8 | 329.6
99 | 230.2 | 66.9 | 297.1
H % | F with first correction nN | leading-order work W aJ
50 | 339.7 | 200
70 | 337.0 | 389
90 | 329.0 | 1318
99 | 289.6 | 13816
H % | F with standoff nN: numerical | linear law
50 | 187.6 | 196.7
70 | 258.8 | 269.4
90 | 306.3 | 323.8
99 | 294.8 | 344.4
50 to 90 %: area x 6.09, force -3.0 %
H % | elastic pull-off / rigid pull-off
50 | 0.953
70 | 0.981
90 | 0.997
99 | 1.000
Van der Waals force through water = 12.5 nN
Particle weight = 1.1e-05 nN
Size of a water molecule = 0.31 nm
Solid-vapour energy drop, 50 to 90 %, if one monolayer
  is adsorbed throughout = 25.1 mN/m
  force drop: 46 % (full layer), 4.6 % (0.1 layer)
OK
```
